# Why an outward-growing scale on a metal cylinder develops hoop compression

## One ring on a shrinking core

Take a long metal cylinder of radius $a$ and lay one thin oxide ring on it without stress. The natural circumference of the ring is $2\pi a$. Now remove a depth $s\ll a$ of metal from beneath the ring and let the ring stay bonded to the metal. Its circumference becomes $2\pi(a-s)$, so its hoop strain is

$$\varepsilon_\theta=\frac{2\pi(a-s)-2\pi a}{2\pi a}=-\frac{s}{a}.$$

The ring was free of stress when it was made and is compressed now, because it has been carried to a smaller circle. If it were not bonded, it would stay where it was, unstressed, with a gap beneath it.

Outward growth does the same to a scale. Metal atoms leave the metal as cations, cross the oxide and form new oxide at the outer surface. The vacancies they leave are assumed to be annihilated at the metal/oxide interface, so the metal surface recedes and the bonded scale follows it.

To turn strain into stress, take tension as positive and the oxide as isotropic and linear elastic, with Young modulus $E$ and Poisson ratio $\nu$. The metal core is rigid and keeps its length, so the axial strain of the oxide is zero. In a thin scale the radial stress is smaller than the hoop stress by a factor of order $h/a$, where $h$ is the scale thickness (shown below), and is dropped here. Zero axial strain means $\sigma_z-\nu\sigma_\theta=0$, so

$$\varepsilon_\theta=\frac{\sigma_\theta-\nu\sigma_z}{E}=\frac{1-\nu^2}{E}\sigma_\theta,\qquad \sigma_\theta=E'\varepsilon_\theta,\qquad E'=\frac{E}{1-\nu^2}.$$

## Many rings, each born without stress

Let one volume of metal give $\varphi$ volumes of oxide. For a thin scale, consuming a depth $s$ of metal gives a thickness $h=\varphi s$.

Consider the ring at distance $y$ from the metal. It formed when the scale had thickness $y$ and the recession was $y/\varphi$. The recession is now $h/\varphi$, so since its birth the ring has moved inward by $(h-y)/\varphi$. Hence

$$\sigma_\theta(y)=-\frac{E'(h-y)}{\varphi a}.$$

The stress is zero at the outer surface, where the oxide is new, and largest in magnitude at the metal. Its mean is half the value at the metal. Stress-free formation fixes the upper end of this profile. It cannot protect older rings, and a new unstressed ring exerts no force that could relieve them.

The outer surface moves by $h-s=(\varphi-1)s$, which is outward for $\varphi>1$. This is a motion of the boundary by addition of material. The rings already present move inward.

**Numbers.** Take a nickel rod with $a=1$ mm and $h=3$ µm of NiO at 800 °C, with rough typical values $\varphi=1.65$, $E=200$ GPa and $\nu=0.3$. Then

$$s=\frac{3\ \text{µm}}{1.65}=1.818\ \text{µm},\qquad -\frac{s}{a}=-0.182\ \%,\qquad E'=\frac{200}{0.91}=219.8\ \text{GPa},$$

and the hoop stress at the metal is $-400$ MPa, with a mean of $-200$ MPa.

An independent calculation deposited 400 rings one after another, gave each its own natural radii at birth, and minimised the elastic energy of the stack after each step of recession. The innermost ring reached $-398.3$ MPa and the newest had zero stress. The largest deviation from the linear profile was 0.24 % of the peak. Doubling the number of rings changed the innermost stress by 0.125 %. The oldest ring had moved inward by 1.81 µm while the outer surface had moved outward by 1.18 µm.

## Where the oxide forms and whether the scale follows

Two further contributions can be separated. Let a fraction $\beta$ of the oxide form at the metal interface instead of the outer surface, again without stress. Let the scale follow only a fraction $f$ of the consumed depth $s$; the rest is left as voids or as vacancies stored in the metal. Only outward growth leaves vacancies, so $f$ cannot be smaller than $\beta$.

The oldest oxide is then displaced by two effects:

- The receding metal carries it inward by $fs$.
- Oxide formed beneath it has thickness $\beta\varphi s$ and pushes it outward by that amount.

Oxide formed above it displaces it by nothing. Therefore

$$\sigma_\theta^{\text{oldest}}=E'(\varphi\beta-f)\frac{s}{a}.$$

Outward growth with full following has $\beta=0$, $f=1$. With $s$ and $a$ held fixed, the ring-by-ring calculation gives the following for the oldest ring:

- 10 % inward growth: $-333$ MPa.
- 60 % inward growth: $-4$ MPa, because $\varphi\beta=0.99$ nearly cancels $f=1$.
- 100 % inward growth: $+259$ MPa.
- Outward growth with half the recession followed: $-199$ MPa.
- Outward growth with none followed: zero.

The last case isolates the cause. Oxide still forms at the outer surface of a convex body, but without inward motion there is no stress.

Curvature is the other necessary factor. At fixed $s$, ten times the radius gives $-39.9$ MPa, and the stress tends to zero for a flat surface, where inward motion does not change any length along the surface. On the wall of a cylindrical hole the metal recedes to larger radius, the scale is stretched, and the same calculation gives $+399$ MPa.

## What adhesion has to supply

A compressed ring tends to expand, so the metal must pull it inward. Radial equilibrium reads

$$\frac{d\sigma_r}{dr}=\frac{\sigma_\theta-\sigma_r}{r}\simeq\frac{\sigma_\theta}{a}.$$

Integrating from $y$ to the free surface, where $\sigma_r=0$, gives

$$\sigma_r(y)=-\frac1a\int_y^h\sigma_\theta\,dy'=\frac{E'(h-y)^2}{2\varphi a^2}.$$

This is tensile. Its largest value, at the metal, is smaller than the hoop stress there by the factor $h/(2a)$, which justifies dropping it earlier. In the example it is 0.60 MPa: a small interface tension holds a hoop compression of 400 MPa.

Suppose the scale now detaches all round, with its length still held. No radial traction acts on it, so its net hoop force must vanish. A thin ring stack relaxes by a nearly uniform hoop strain, which removes the mean stress and leaves

$$\sigma_\theta(y)=-\frac{E'}{\varphi a}\left(\frac h2-y\right).$$

The inner half remains in compression and the outer half goes into tension. The ring calculation gives $-199$ MPa inside and $+199$ MPa outside. Adhesion thus sustains the mean compression, while the gradient is stored in the different natural lengths of the rings.

The elastic energy per area before detachment is

$$U=\int_0^h\frac{\sigma_\theta^2}{2E'}dy=\frac{E'}{2\varphi^2a^2}\int_0^h(h-y)^2dy=\frac{E'h^3}{6\varphi^2a^2}.$$

Afterwards $\int_0^h(h/2-y)^2dy=h^3/12$ replaces $h^3/3$, so one quarter remains. For the example $U=0.36$ J/m², of which about 0.27 J/m² is released. At fixed $a$ and $\varphi$, doubling the thickness multiplies this energy by eight. In this elastic model, a scale of given interface toughness therefore becomes easier to detach as it thickens.

## Does thickness change the sign?

The thin-scale argument assigns the full inward displacement to every ring. In a thick scale the displacement varies with radius, and the elastic problem must be solved. Let $b$ be the outer radius and $G=E/[2(1+\nu)]$ the shear modulus. Strains stay small, so $a$ is held at its initial value.

New oxide has $\sigma_r=\sigma_\theta=0$ at $r=b$, so equilibrium gives $\partial\sigma_r/\partial r=0$ there. Since $\sigma_r(b(t),t)=0$ at all times,

$$0=\dot\sigma_r+\dot b\,\frac{\partial\sigma_r}{\partial r}=\dot\sigma_r\quad\text{at } r=b.$$

The radial velocity in an elastic ring with no axial strain is $v=Ar+B/r$, with strain rates $A\mp B/r^2$ (upper sign radial, lower sign hoop). Hooke's law gives

$$\dot\sigma_{r,\theta}=2G\left[\frac{A}{1-2\nu}\mp\frac{B}{r^2}\right].$$

The condition at $b$ requires $A=(1-2\nu)B/b^2$. With $c=(1-2\nu)a^2$, the adhesion condition $v(a)=-\dot s$ becomes

$$\frac Ba\left(1+\frac{c}{b^2}\right)=-\dot s,\qquad B=-\frac{a\dot s}{1+c/b^2}<0.$$

Hence

$$\dot\sigma_\theta=2GB\left(\frac1{b^2}+\frac1{r^2}\right)<0$$

throughout the scale. As long as the oxide stays elastic, every ring goes further into compression while the metal recedes.

For the total stress of the ring born at radius $R$, integrate from its birth. Mass balance, $b^2-a^2=2\varphi as$, gives $a\,ds=b\,db/\varphi$. With $u$ the square of the running outer radius,

$$\sigma_\theta=-\frac G\varphi\int_{R^2}^{b^2}\left(\frac1u+\frac1{R^2}\right)\frac{u}{u+c}\,du.$$

Writing $u/(u+c)=1-c/(u+c)$ in the second term gives

$$\sigma_\theta=-\frac G\varphi\left[\frac{b^2-R^2}{R^2}+\left(1-\frac c{R^2}\right)L\right],\qquad L=\ln\frac{b^2+c}{R^2+c}.$$

The same steps with $1/u-1/R^2$ give

$$\sigma_r=\frac G\varphi\left[\frac{b^2-R^2}{R^2}-\left(1+\frac c{R^2}\right)L\right].$$

Since $\ln(1+x)\le x$, we have $L\le(b^2-R^2)/(R^2+c)$, so $\sigma_r\ge0$: the radial stress stays tensile.

For a thin scale put $\delta=h-y$. Then $b^2-R^2\simeq2a\delta$, $a^2+c=2(1-\nu)a^2$, $L\simeq\delta/[(1-\nu)a]$ and $1-c/a^2=2\nu$. The bracket for $\sigma_\theta$ becomes

$$\frac{2\delta}{a}+\frac{2\nu\delta}{(1-\nu)a}=\frac{2\delta}{(1-\nu)a},$$

and multiplication by $-G/\varphi$ returns $-E'\delta/(\varphi a)$.

A ring-by-ring test at $b/a=1.5$ agreed with these formulas to 0.07 % of the peak hoop stress and 0.04 % of the peak radial stress. It used the artificial value $\varphi=1000$ to keep strains small. With $\varphi=1.65$ a scale as thick as its core would require large strains, and the formulas would fail. For the nickel rod they change the peak by 0.09 %, which is no larger than the neglected terms of relative order $s/a=0.18$ %.

## Relaxation by creep

At 800 °C the oxide may flow while it grows. Give it a shear viscosity $\eta$ in series with its elasticity, and write $P=\sigma_\theta+\sigma_z$ and $D=\sigma_\theta-\sigma_z$. The hoop and axial strain rates are

$$\dot\varepsilon_\theta=\frac{\dot\sigma_\theta-\nu\dot\sigma_z}{E}+\frac{\sigma_\theta-\sigma_z/2}{3\eta},\qquad 0=\frac{\dot\sigma_z-\nu\dot\sigma_\theta}{E}+\frac{\sigma_z-\sigma_\theta/2}{3\eta}.$$

Their sum and difference separate:

$$\dot\varepsilon_\theta=\frac{1-\nu}{E}\dot P+\frac{P}{6\eta},\qquad \dot\varepsilon_\theta=\frac{1+\nu}{E}\dot D+\frac{D}{2\eta}.$$

The relaxation times are $\tau_P=6(1-\nu)\eta/E$ and $\tau_D=2(1+\nu)\eta/E$. At the metal $\dot\varepsilon_\theta=-\dot h/(\varphi a)$. For parabolic growth, $h^2=kt$, the time since the thickness was $h'$ is $(h^2-h'^2)/k$, so

$$\sigma_\theta=\frac{P+D}2=-\frac{E}{2\varphi a}\left[\frac{F(\tau_P)}{1-\nu}+\frac{F(\tau_D)}{1+\nu}\right],\quad F(\tau)=\int_0^h e^{-(h^2-h'^2)/(k\tau)}dh'.$$

Without creep $F=h$, and the elastic result returns. With the rough value $k=3\times10^{-12}$ cm²/s, growth takes 8.3 h. The stress at the metal is then $-395$, $-357$, $-149$ and $-13$ MPa for $\eta=10^{17}$, $10^{16}$, $10^{15}$ and $10^{14}$ Pa s. It is halved at $1.5\times10^{15}$ Pa s. These are the values at the end of growth. Parabolic growth slows down, so at low viscosity the stress passes a peak earlier and then relaxes while the metal still recedes: about $-166$ MPa at $h\approx2.1$ µm for $10^{15}$ Pa s, and about $-52$ MPa at $h\approx0.7$ µm for $10^{14}$ Pa s.

## The nickel rod with the contributions weighed

Nickel oxide grows mainly by outward cation transport, which is why it suits this model, but its real scales can depart from each assumption. A constant viscosity is itself a simplification, because at hundreds of MPa creep can rise faster than in proportion to stress. The viscosity also depends on grain size and purity and is not known well enough here to choose one value from the scan, so $-400$ MPa is the elastic estimate and creep can remove most of it. Ten per cent inward growth lowers the magnitude by about a sixth. Elastic stretching of the core, with a rough metal modulus of 150 GPa, offsets 0.11 % of the recession strain. On cooling to 20 °C, an assumed expansion mismatch of $2\times10^{-6}$ per K, with the metal contracting more, adds a strain of $-0.16$ %. The mismatch is a small difference between two similar numbers and is therefore uncertain; $0.5\times10^{-6}$ per K would give only $-0.04$ %. With the assumed value the cooling strain is comparable with the growth strain of $-0.18$ % at the metal, but it is uniform through the scale and acts along the axis as well as around the hoop. Taken as elastic with the same constants, it gives $E/(1-\nu)$ times the strain, about $-450$ MPa throughout the scale, and on its own stores about 2.1 J/m², against 0.36 J/m² from growth. A failure estimate for a cooled rod must therefore include both strains. Within this model the recession strain sets the elastic stress at the growth temperature, and creep, inward growth or incomplete following can each remove much of it; which of them matters most depends on $\eta$, $\beta$ and $f$. A real scale may also form some oxide inside itself, for example at grain boundaries. This adds compression even on a flat surface and is not included here: if the metal blocks a lateral expansion of 0.1 % in both surface directions, the elastic stress is $-E/(1-\nu)$ times 0.1 %, about $-290$ MPa.

## Computed values

```
INPUTS (rough typical values, NiO on nickel)
metal radius a = 1.00 mm
scale thickness h = 3.00 um
volume ratio phi = 1.65
oxide Young modulus = 200 GPa, Poisson ratio = 0.30
metal Young modulus = 150 GPa, ratio = 0.30
temperature = 800 C = 1073 K
growth constant k = 3.0e-12 cm2/s
THIN-SCALE FORMULAS
growth time = 3.00e+04 s = 8.3 h
metal recession s = 1.818 um
plane-strain modulus = 219.8 GPa
hoop strain at metal = -0.1818 %
hoop stress at metal = -399.6 MPa
hoop stress at mid-thickness = -199.8 MPa
interface radial tension = 0.599 MPa
stored energy per area = 0.363 J/m2
RING-BY-RING CALCULATION
number of rings = 400
innermost ring hoop stress = -398.3 MPa
newest ring hoop stress = 0.0000 MPa
mean hoop stress = -199.2 MPa
innermost ring radial stress = 0.595 MPa
stored energy per area = 0.361 J/m2
inward travel of oldest ring = 1.814 um
outward shift of outer surface = 1.178 um
largest hoop deviation from formula = 0.24 % of peak
shift on doubling ring number = 0.125 %
thick test b/a = 1.5, phi = 1000
thick test deviations: hoop 0.07 %, radial 0.04 %
AFTER DETACHMENT ALL ROUND
inner hoop stress = -199.1 MPa
outer hoop stress = 199.0 MPa
energy left / energy before = 0.251
CONTROLS: HOOP STRESS OF OLDEST RING
10 % inward growth: -332.6 MPa
60 % inward growth: -4.0 MPa
100 % inward growth: 258.9 MPa
half the recession followed: -199.2 MPa
no recession followed: 0.0 MPa
concave wall, same radius: 398.9 MPa
convex, ten times the radius: -39.9 MPa
NEGLECTED EFFECTS
finite thickness changes peak by 0.09 %
core axial tension = 0.360 MPa
core stretch / recession strain = 0.11 %
assumed expansion mismatch = 2.0e-06 1/K
mismatch strain on cooling to 20 C = -0.156 %
creep, viscosity 1e+14 Pa s: -12.6 MPa at metal
creep, viscosity 1e+15 Pa s: -149.4 MPa at metal
creep, viscosity 1e+16 Pa s: -356.6 MPa at metal
creep, viscosity 1e+17 Pa s: -395.0 MPa at metal
viscosity that halves the stress = 1.50e+15 Pa s
```
